# Correcting the apparent tunnelling gap of n-GaAs for tip-induced band bending: test program

```python
# RESULT UNDER TEST: tip-induced band bending on n-GaAs without surface states.
#   V = V_fb + w + eps*d*S(w),  V_fb = E_C + chi - Phi
#   conduction onset: eps*d*S = Phi-chi; valence onset: eps*d*S = Phi-chi-E_g
#   apparent gap = E_g + w_C - w_V
# V: sample bias (V); w: upward surface band bending (eV); S = -dw/dz at the
# surface (eV/nm); d: vacuum gap (nm); Phi: tip work function; chi: affinity.
# Energies are measured from the bulk sample Fermi level; densities are in nm^-3.
import numpy as np
import mpmath as mp
from functools import lru_cache
from scipy import constants as sc
from scipy.special import expit, gamma
from scipy.optimize import brentq
from scipy.interpolate import CubicSpline
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.sparse import diags, kron, csr_matrix
from scipy.sparse.linalg import spsolve

# Rough typical GaAs parameters and round junction parameters
TEMP, EPS, EG, CHI = 300.0, 12.9, 1.42, 4.07
M_E, M_H, M_LH, M_L, E_L = 0.067, 0.53, 0.082, 0.56, 0.29
ND, GAP, WORK, RADIUS = 1e-3, 1.0, 4.5, 20.0
KT = sc.k * TEMP / sc.e
K = sc.e / sc.epsilon_0 * 1e9                  # V nm
C = K / EPS
HB = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18   # eV nm^2, free electron


def band_density(mass):
    return 2 * (KT * mass / (4 * np.pi * HB))**1.5


NC, NV = band_density(M_E), band_density(M_H)
T_STEP = 0.05
T_NODES = np.arange(0, 12.001, T_STEP)


def fermi(j, eta):
    """Normalized Fermi-Dirac integral, energy variable x=t^2."""
    f = T_NODES**(2*j + 1) * expit(np.asarray(eta)[..., None] - T_NODES**2)
    return 2 * T_STEP * (f.sum(axis=-1) - 0.5*f[..., 0]) / gamma(j + 1)


for order in (-0.5, 0.5, 1.5):
    for eta_test in (-3.0, 2.0, 12.0):
        direct = mp.quad(lambda x: x**order / (1 + mp.exp(x - eta_test)),
                         [0, 5, 12, 20, 40, 90]) / mp.gamma(order + 1)
        assert abs(float(fermi(order, eta_test) / direct) - 1) < 1e-7


@lru_cache(None)
def bulk_eta(donors):
    return brentq(lambda x: NC*fermi(0.5, x) - donors, -15, 30)


def slope(w, donors=ND, holes=False):
    """Signed surface slope S from the first integral."""
    eta = bulk_eta(donors)
    total = donors*w + KT*NC*(fermi(1.5, eta - w/KT) - fermi(1.5, eta))
    if holes:
        eta_v = -eta - EG/KT
        total += KT*NV*(fermi(1.5, eta_v + w/KT) - fermi(1.5, eta_v))
    return np.sign(w) * np.sqrt(np.maximum(2*C*total, 0))


def flat_band(work=WORK, donors=ND):
    return -KT*bulk_eta(donors) + CHI - work


def bias_of(w, gap=GAP, work=WORK, donors=ND, holes=False):
    return flat_band(work, donors) + w + EPS*gap*slope(w, donors, holes)


def bending(bias, **parameters):
    return brentq(lambda w: bias_of(w, **parameters) - bias, -1.5, 4.0,
                  xtol=1e-11)


def bending_at_slope(target):
    return brentq(lambda w: slope(w) - target, -1.2, 3.5, xtol=1e-11)


ETA = bulk_eta(ND)
EC = -KT*ETA
EV = EC - EG

# Charge tables for the independent boundary-value solver
W_TABLE = np.linspace(-2.5, 4.5, 3501)
net_free = ND - NC*fermi(0.5, ETA - W_TABLE/KT)
net_holes = net_free + NV*fermi(0.5, (EV + W_TABLE)/KT)
FREE = CubicSpline(W_TABLE, net_free)
HOLES = CubicSpline(W_TABLE, net_holes)


def graded(length, intervals):
    return length*np.sinh(5*np.linspace(0, 1, intervals + 1))/np.sinh(5)


Z_FINE = graded(100.0, 800)


def solve_grid(bias, table=FREE, z=Z_FINE, edges=np.array([0.0, 1.0]),
               radius=np.inf, work=WORK):
    """Finite-volume Newton solution; one radial cell is the planar case."""
    dz = np.diff(z)
    height = np.r_[dz[0]/2, (dz[:-1] + dz[1:])/2]
    vertical = diags([np.r_[0, 1/dz[:-1]] + 1/dz, -1/dz[:-1], -1/dz[:-1]],
                     [0, 1, -1])
    area = np.diff(edges**2)/2
    mid = (edges[1:] + edges[:-1])/2
    side = edges[1:-1]/np.diff(mid)
    radial = (np.diag(np.r_[0, side] + np.r_[side, 0])
              - np.diag(side, 1) - np.diag(side, -1))
    surface = np.zeros((len(area), len(dz)))
    surface[:, 0] = area/(EPS*(GAP + mid**2/(2*radius)))
    surface = surface.ravel()
    matrix = (kron(diags(area), vertical)
              + kron(csr_matrix(radial), diags(height)) + diags(surface))
    source = surface*(bias - flat_band(work))
    volume = C*np.outer(area, height).ravel()
    w = np.zeros(len(source))
    derivative = table.derivative()
    for _ in range(100):
        residual = matrix @ w - source + volume*table(w)
        step = spsolve((matrix + diags(volume*derivative(w))).tocsc(),
                       -residual)
        w += np.clip(step, -0.5, 0.5)
        if np.max(abs(step)) < 1e-8:
            return w.reshape(len(area), len(dz))
    raise AssertionError("Newton solution did not converge")


# Map against the boundary-value problem, both hole treatments
map_error = 0.0
for v in (-2.0, -1.0, 0.0, 1.0, 3.0):
    map_error = max(map_error, abs(solve_grid(v)[0, 0] - bending(v)))
map_error = max(map_error, abs(solve_grid(3.0, HOLES)[0, 0]
                               - bending(3.0, holes=True)))
assert map_error < 5e-4
w_scan = np.linspace(-0.8, 3.0, 400)
assert np.all(np.diff(bias_of(w_scan)) > 0)
assert np.all(np.diff(bias_of(w_scan, holes=True)) > 0)

# Linear response at flat band
screen = 1/np.sqrt(C*NC*fermi(-0.5, ETA)/KT)
response = 1/(1 + EPS*GAP/screen)
dv = 2e-3
response_grid = (solve_grid(flat_band() + dv)[0, 0]
                 - solve_grid(flat_band() - dv)[0, 0])/(2*dv)
assert abs(response_grid/response - 1) < 5e-3


# Onsets found by scanning bias, against the field conditions
def grid_onset(edge, work=WORK):
    return brentq(lambda v: edge + solve_grid(v, work=work)[0, 0] - v,
                  edge - 1.2, edge + 1.6, xtol=1e-7)


for work_test in (3.9, 4.5, 4.8):
    pair = []
    for edge, offset in ((EC, 0.0), (EV, EG)):
        predicted = edge + bending_at_slope((work_test-CHI-offset)/(EPS*GAP))
        found = grid_onset(edge, work_test)
        assert abs(found - predicted) < 1e-3
        pair.append(found)
    assert pair[0] - pair[1] > EG
    if work_test == WORK:
        measured_c, measured_v = pair

s_c, s_v = (WORK - CHI)/(EPS*GAP), (WORK - CHI - EG)/(EPS*GAP)
w_c, w_v = bending_at_slope(s_c), bending_at_slope(s_v)
v_c, v_v = EC + w_c, EV + w_v
w_c_depletion = s_c**2/(2*C*ND) + KT*fermi(1.5, ETA)/fermi(0.5, ETA)
assert abs(w_c_depletion - w_c) < 1e-4


def corrected_gap(**parameters):
    return (measured_c - measured_v - bending(measured_c, **parameters)
            + bending(measured_v, **parameters))


gap_back = corrected_gap()
assert abs(gap_back - EG) < 1e-3
wrong_cases = [("d = 0.8 nm", dict(gap=0.8)), ("Phi = 4.3 eV", dict(work=4.3)),
               ("N_D = 5e17 cm^-3", dict(donors=5e-4))]

# Finite tip radius, local parallel-plate vacuum field
z_tip, r_tip = graded(100.0, 70), graded(150.0, 40)
for v in (-1.5, 0.5):
    wide = solve_grid(v, z=z_tip, edges=r_tip, radius=1e8)[0, 0]
    assert abs(wide - bending(v)) < 4e-3


def tip_onset(edge, low, high):
    return brentq(lambda v: edge + solve_grid(
        v, z=z_tip, edges=r_tip, radius=RADIUS)[0, 0] - v, low, high, xtol=1e-4)


tip_c = tip_onset(EC, EC, v_c + 0.05)
tip_v = tip_onset(EV, v_v - 0.1, EV)
assert EG < tip_c - tip_v < v_c - v_v


# Tunnelling through the space-charge layer: energy offset with WKB exponent 1
def layer_tunnelling(sign, offset, edge, mass):
    nodes, weights = np.polynomial.legendre.leggauss(40)

    def state(delta):
        ws = bending_at_slope((WORK - CHI - offset - sign*delta)/(EPS*GAP))
        turn = ws - sign*delta
        u = np.sqrt(delta)*(nodes + 1)/2
        integral = np.sum(weights*2*u*u/abs(slope(turn + sign*u*u)))
        exponent = 2*np.sqrt(mass/HB)*integral*np.sqrt(delta)/2
        return exponent, ws, turn

    delta = brentq(lambda x: state(x)[0] - 1, 1e-4, 0.15)
    _, ws, turn = state(delta)
    bias = edge + ws - sign*delta
    profile = solve_grid(bias)[0]
    kappa = np.sqrt(np.maximum(sign*(profile - turn), 0)*mass/HB)
    assert abs(2*trapezoid(kappa, Z_FINE[:-1]) - 1) < 0.02
    return delta, bias


delta_c, tunnel_c = layer_tunnelling(1, 0.0, EC, M_E)
delta_v, tunnel_v = layer_tunnelling(-1, EG, EV, M_LH)


# Semiclassical accumulation with Kane nonparabolicity and L valleys
def other_bands(alpha, l_valleys):
    u = np.linspace(-0.3, 1.0, 1301)          # Fermi level minus local E_C
    t = np.arange(0, 1.351, 0.005)
    states = 2*t*t*np.sqrt(1 + alpha*t*t)*(1 + 2*alpha*t*t)
    n = trapezoid(states*expit((u[:, None] - t*t)/KT), t, axis=1)
    n *= (M_E/HB)**1.5/(2*np.pi**2)
    if l_valleys:
        n += band_density(M_L)*fermi(0.5, (u - E_L)/KT)
    u0 = np.interp(ND, n, u)
    work_done = cumulative_trapezoid(n - ND, u, initial=0)
    square = 2*C*(work_done - np.interp(u0, u, work_done))
    keep = u > u0
    return u0 - np.interp(s_v**2, square[keep], u[keep])


assert abs(other_bands(0.0, False) - w_v) < 5e-4
alpha_kane = (1 - M_E)**2/EG
w_kane = other_bands(alpha_kane, False)
w_kane_l = other_bands(alpha_kane, True)
assert w_v < w_kane < w_kane_l < 0


# Schroedinger-Poisson accumulation at the same surface field
def quantum_bending(count, length=60.0):
    h = length/count
    z = h*np.arange(count + 1)
    w = np.interp(z, Z_FINE[:-1], solve_grid(v_v)[0])
    hop, dos = HB/M_E/h**2, M_E/(2*np.pi*HB)
    for _ in range(120):
        n, change = np.zeros(count + 1), np.zeros(count + 1)
        # Averaging two mirror conditions removes the artificial end layer
        for end in (hop, 3*hop):
            diagonal = 2*hop + EC + w[1:]
            diagonal[-1] += end - 2*hop
            energy, psi = eigh_tridiagonal(diagonal, -hop*np.ones(count - 1),
                                           select='v', select_range=(-3, 0.6))
            n[1:] += psi**2 @ (dos*KT*np.logaddexp(0, -energy/KT))/(2*h)
            change[1:] += psi**2 @ (dos*expit(-energy/KT))/(2*h)
        residual = -C*(ND - n)
        residual[0] += 2*(w[1] - w[0])/h**2 + 2*s_v/h
        residual[1:] += (np.r_[w[2:], 0] - 2*w[1:] + w[:-1])/h**2
        bands = np.zeros((3, count + 1))
        bands[0, 1:], bands[2, :-1] = 1/h**2, 1/h**2
        bands[0, 1] = 2/h**2
        bands[1] = -2/h**2 - C*change
        step = solve_banded((1, 1), bands, -residual)
        w += step
        if np.max(abs(step)) < 1e-6:
            assert abs(w[count//2]) < 4e-3
            return w[0], energy[0]
    raise AssertionError("Schroedinger-Poisson solution did not converge")


w_coarse, _ = quantum_bending(300)
w_quantum, level_quantum = quantum_bending(600)
assert abs(w_coarse - w_quantum) < 4e-3
assert w_quantum < w_v

k_fermi = (3*np.pi**2*ND)**(1/3)
exchange = 2*K/(4*np.pi*EPS)*k_fermi/np.pi

print(f"T = {TEMP:.0f} K, kT = {KT:.5f} eV, eps_r = {EPS}, K = {K:.4f} V nm")
print(f"E_g = {EG} eV, chi = {CHI} eV, Phi = {WORK} eV, d = {GAP} nm")
print(f"N_D = {ND*1e21:.2e} cm^-3, electron mass = {M_E} m_e")
print(f"hole masses: DOS {M_H}, light {M_LH} m_e")
print(f"N_c = {NC*1e21:.3e}, N_v = {NV*1e21:.3e} cm^-3")
print(f"bulk eta = {ETA:.4f}, E_C = {EC:.4f} eV, E_V = {EV:.4f} eV")
print(f"flat-band bias = {flat_band():.4f} V")
print(f"screening length = {screen:.3f} nm")
print(f"flat-band dw/dV: formula {response:.4f}, grid {response_grid:.4f}")
print("hole-free map: V (V), w_s, surface E_C, surface E_V (eV)")
for v in (-2.0, -1.0, 0.0, 1.0, 2.0, 3.0):
    ws = bending(v)
    print(f"  {v:5.1f} {ws:8.4f} {EC+ws:8.4f} {EV+ws:8.4f}")
print(f"w_s at 3 V with equilibrium holes = {bending(3.0, holes=True):.4f} eV")
print(f"largest map-grid difference = {map_error*1e3:.4f} meV")
print(f"CB onset: S = {s_c*10:.4f} MV/cm, w = {w_c:.4f} eV, V = {v_c:.4f} V")
print(f"VB onset: S = {s_v*10:.4f} MV/cm, w = {w_v:.4f} eV, V = {v_v:.4f} V")
print(f"CB bending, depletion formula = {w_c_depletion:.4f} eV")
print(f"grid onsets: CB {measured_c:.4f} V, VB {measured_v:.4f} V")
print(f"apparent gap = {v_c-v_v:.4f} eV, widening = {w_c-w_v:.4f} eV")
print(f"gap corrected from grid onsets = {gap_back:.4f} eV")
print("wrong input: corrected gap, CB consistency residual (eV)")
for label, case in wrong_cases:
    edge = -KT*bulk_eta(case.get("donors", ND))
    misfit = measured_c - edge - bending(measured_c, **case)
    print(f"  {label}: {corrected_gap(**case):.4f}, {misfit:.4f}")
print(f"depletion width at CB onset = {s_c/(C*ND):.2f} nm")
print(f"mean donor spacing = {ND**(-1/3):.2f} nm")
print(f"net sheet density at VB onset = {-s_v/C*1e14:.3e} cm^-2")
print(f"tip radius {RADIUS:.0f} nm: CB {tip_c:.3f} V, VB {tip_v:.3f} V")
print(f"tip-radius apparent gap = {tip_c-tip_v:.3f} eV")
print(f"layer tunnelling CB: offset {delta_c:.3f} eV, V = {tunnel_c:.3f} V")
print(f"layer tunnelling VB: offset {delta_v:.3f} eV, V = {tunnel_v:.3f} V")
print(f"apparent gap with layer tunnelling = {tunnel_c-tunnel_v:.3f} eV")
print(f"Kane alpha = {alpha_kane:.3f} /eV, w_V Kane = {w_kane:.4f} eV")
print(f"L offset {E_L} eV, L DOS mass {M_L} m_e")
print(f"w_V Kane and L valleys = {w_kane_l:.4f} eV")
print(f"w_V Schroedinger-Poisson = {w_quantum:.3f} eV")
print(f"lowest accumulation level = {level_quantum:.3f} eV")
print(f"bulk exchange lowering of E_C = {exchange:.4f} eV")
print(f"CB-onset bending / E_g = {w_c/EG:.3f}")
print("success")
```

Output:

```
T = 300 K, kT = 0.02585 eV, eps_r = 12.9, K = 18.0951 V nm
E_g = 1.42 eV, chi = 4.07 eV, Phi = 4.5 eV, d = 1.0 nm
N_D = 1.00e+18 cm^-3, electron mass = 0.067 m_e
hole masses: DOS 0.53, light 0.082 m_e
N_c = 4.352e+17, N_v = 9.682e+18 cm^-3
bulk eta = 1.6199, E_C = -0.0419 eV, E_V = -1.4619 eV
flat-band bias = -0.4719 V
screening length = 5.704 nm
flat-band dw/dV: formula 0.3066, grid 0.3066
hole-free map: V (V), w_s, surface E_C, surface E_V (eV)
   -2.0  -0.3605  -0.4023  -1.8223
   -1.0  -0.1399  -0.1818  -1.6018
    0.0   0.1973   0.1555  -1.2645
    1.0   0.8539   0.8120  -0.6080
    2.0   1.6136   1.5718   0.1518
    3.0   2.4174   2.3756   0.9556
w_s at 3 V with equilibrium holes = 1.5991 eV
largest map-grid difference = 0.0019 meV
CB onset: S = 0.3333 MV/cm, w = 0.4320 eV, V = 0.3901 V
VB onset: S = -0.7674 MV/cm, w = -0.3135 eV, V = -1.7754 V
CB bending, depletion formula = 0.4320 eV
grid onsets: CB 0.3901 V, VB -1.7754 V
apparent gap = 2.1655 eV, widening = 0.7455 eV
gap corrected from grid onsets = 1.4200 eV
wrong input: corrected gap, CB consistency residual (eV)
  d = 0.8 nm: 1.3102, -0.0606
  Phi = 4.3 eV: 1.5036, 0.1254
  N_D = 5e17 cm^-3: 1.3297, -0.0983
depletion width at CB onset = 23.76 nm
mean donor spacing = 10.00 nm
net sheet density at VB onset = 5.471e+12 cm^-2
tip radius 20 nm: CB 0.109 V, VB -1.712 V
tip-radius apparent gap = 1.821 eV
layer tunnelling CB: offset 0.062 eV, V = 0.222 V
layer tunnelling VB: offset 0.096 eV, V = -1.654 V
apparent gap with layer tunnelling = 1.876 eV
Kane alpha = 0.613 /eV, w_V Kane = -0.2861 eV
L offset 0.29 eV, L DOS mass 0.56 m_e
w_V Kane and L valleys = -0.2650 eV
w_V Schroedinger-Poisson = -0.434 eV
lowest accumulation level = -0.169 eV
bulk exchange lowering of E_C = 0.0220 eV
CB-onset bending / E_g = 0.304
success
```
